# The constant term in the vibrational energy of a diatomic molecule: test program

```python
"""
Result under test: the constant term of the vibrational energy of a diatomic,
  Y00 = B/4 + alpha*w/(12 B) + (alpha*w)^2/(144 B^3) - wx/4,
to leading order in hbar, for J = 0 and energies from the potential minimum.
  B = 1/(2 mu re^2), w = harmonic quantum, Bv = B - alpha (v+1/2) + ...,
  G(v) = Y00 + w (v+1/2) - wx (v+1/2)^2 + ...
The potential is that of H2, full CI in cc-pVTZ. Atomic units inside (hbar = 1),
wavenumbers in the printout. Levels come from a sinc-grid diagonalization.
"""
import numpy as np
from numpy.polynomial import Chebyshev
from numpy.polynomial.polynomial import polyfit
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto

CM = physical_constants["hartree-inverse meter relationship"][0] / 100.0
MU = physical_constants["proton-electron mass ratio"][0] / 2.0
BASIS = "cc-pvtz"
R_MIN, R_MAX = 0.5, 4.5


def full_ci_energy(distance):
    """Lowest singlet of H2: dense two-electron Hamiltonian, symmetric pairs."""
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, float(distance))]],
                unit="Bohr", basis=BASIS, verbose=0)
    s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    x = (s_vec / np.sqrt(s_val)) @ s_vec.T
    h = x.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ x
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                    x, x, x, x, optimize=True)
    n = len(h)
    one = np.eye(n)
    ham = np.kron(h, one) + np.kron(one, h)
    ham += eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    i, j = np.triu_indices(n)
    direct, swapped = i * n + j, j * n + i
    norm = np.sqrt(1.0 + (i == j))
    pair_ham = ham[np.ix_(direct, direct)] + ham[np.ix_(direct, swapped)]
    pair_ham /= np.outer(norm, norm)
    value = eigh(pair_ham, eigvals_only=True, subset_by_index=[0, 0])[0]
    return value + 1.0 / distance


def levels(potential, mass, count):
    """Vibrational energies and rotational constants <1/(2 mass r^2)>."""
    n = 260
    step = (R_MAX - R_MIN) / (n + 1)
    r = R_MIN + step * np.arange(1, n + 1)
    d = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(d == 0, 1, d)
    kinetic = np.where(d == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(d) / safe**2)
    ham = kinetic / (2 * mass * step**2) + np.diag(potential(r))
    energy, vec = np.linalg.eigh(ham)
    rot = (vec[:, :count]**2).T @ (1.0 / (2 * mass * r**2))
    return energy[:count], rot


def y00_terms(b, w, alpha, wx):
    return np.array([b / 4, alpha * w / (12 * b),
                     (alpha * w)**2 / (144 * b**3), -wx / 4])


# Potential curve, with checks of the electronic energy and the interpolation
curve = Chebyshev.interpolate(
    lambda rs: np.array([full_ci_energy(r) for r in rs]), 40,
    domain=[R_MIN, R_MAX])
interp_error = max(abs(curve(r) - full_ci_energy(r)) for r in (0.57, 1.45, 3.13))
assert interp_error < 1e-7
atom = gto.M(atom="H 0 0 0", basis=BASIS, spin=1, verbose=0)
atom_energy = eigh(atom.intor("int1e_kin") + atom.intor("int1e_nuc"),
                   atom.intor("int1e_ovlp"), eigvals_only=True)[0]
assert abs(full_ci_energy(20.0) - 2 * atom_energy) < 1e-6

re = brentq(curve.deriv(1), 1.2, 1.6, xtol=1e-13)
v_min = curve(re)
f2, f3, f4 = (curve.deriv(k)(re) for k in (2, 3, 4))


def well(r):
    return curve(r) - v_min


# Leading-order constants from the derivatives at the minimum
a1 = re * f3 / (3 * f2)
a2 = re**2 * f4 / (12 * f2)
B = 1 / (2 * MU * re**2)
w = np.sqrt(f2 / MU)
alpha = -6 * B**2 * (1 + a1) / w
wx = B * (15 * a1**2 / 8 - 3 * a2 / 2)
terms = y00_terms(B, w, alpha, wx)
y00 = terms.sum()
y00_from_shape = B / 8 * (3 * a2 - 7 * a1**2 / 4)
assert abs(y00 - y00_from_shape) < 1e-10 * B

# Levels of H2 and their extrapolation to v = -1/2
half = np.arange(6) + 0.5
energy, rot = levels(well, MU, 6)
zpe = energy[0]
fit = polyfit(half, energy, 5)
rot_fit = polyfit(half, rot, 5)
assert abs(fit[0] / y00 - 1) < 0.10
heavy_fit = polyfit(half, levels(well, 16 * MU, 6)[0], 5)
assert abs(16 * heavy_fit[0] / y00 - 1) < 0.01
y00_fitted = y00_terms(rot_fit[0], fit[1], -rot_fit[1], -fit[2]).sum()

# Heavy-mass limit: each scaled quantity has corrections in powers of scale^(-1/2)
scales = [1, 4, 16, 64, 256]
table = []
for scale in scales:
    e, b = levels(well, scale * MU, 3)
    remainder = scale * (e[0] - w / (2 * np.sqrt(scale)) + wx / (4 * scale))
    curvature = -scale * (e[2] - 2 * e[1] + e[0]) / 2
    slope = scale**1.5 * (b[0] - b[1])
    table.append([remainder, curvature, slope, e[0]])
table = np.array(table)
limit_y00, limit_wx, limit_alpha = (2 * table[-1] - table[-2])[:3]
assert abs(limit_y00 / y00 - 1) < 0.01
assert abs(limit_wx / wx - 1) < 0.01
assert abs(limit_alpha / alpha - 1) < 0.01

# WKB quantization on a circle around both turning points
theta = 2 * np.pi * np.arange(400) / 400
offset = 0.6 * np.exp(1j * theta)
contour_v = well(re + offset)
contour_v2 = curve.deriv(2)(re + offset)
dr = 1j * offset * (2 * np.pi / 400)


def wkb_count(e, second_order):
    """Value that the quantization condition sets equal to v + 1/2."""
    p = 1j * np.sqrt(2 * MU) * offset * np.sqrt((contour_v - e) / offset**2)
    total = np.sum(p * dr)
    if second_order:
        total += MU / 24 * np.sum(contour_v2 / p**3 * dr)
    return total.real / (2 * np.pi)


wkb1, wkb2 = (brentq(lambda e: wkb_count(e, flag) - 0.5, 0.007, 0.013,
                     xtol=1e-14) for flag in (False, True))
assert abs(wkb2 - zpe) < 0.05 * abs(y00)
assert abs((zpe - wkb1) / y00 - 1) < 0.15

# Morse oscillator: the constant term must vanish
depth, beta, r0 = 0.17, 1.0, 1.4
morse_w = beta * np.sqrt(2 * depth / MU)
morse_wx = beta**2 / (2 * MU)
morse_e0 = levels(lambda r: depth * (1 - np.exp(-beta * (r - r0)))**2, MU, 1)[0][0]
morse_rest = morse_e0 - morse_w / 2 + morse_wx / 4
assert abs(morse_rest) * CM < 1e-3

print("H2, full CI, cc-pVTZ; nuclear reduced mass")
print(f"reduced mass                     {MU:.4f} electron masses")
print(f"equilibrium distance re          {re:.5f} bohr")
print(f"energy at minimum                {v_min:.6f} hartree")
print(f"a1                               {a1:.5f} (no unit)")
print(f"a2                               {a2:.5f} (no unit)")
for name, value in (("B", B), ("w", w), ("alpha", alpha), ("wx", wx)):
    print(f"{name:<32} {value * CM:.4f} cm^-1")
for name, value in zip(("term B/4", "term alpha w/(12 B)",
                        "term (alpha w)^2/(144 B^3)", "term -wx/4"), terms):
    print(f"{name:<32} {value * CM:.4f} cm^-1")
print(f"Y00, sum of four terms           {y00 * CM:.4f} cm^-1")
print(f"Y00, sum of four terms           {y00 * CM * 0.01 / physical_constants['electron volt-inverse meter relationship'][0] * 1e4 * 1e3:.5f} meV")
print(f"zero-point energy, direct        {zpe * CM:.4f} cm^-1")
print(f"share Y00/zero-point energy      {100 * y00 / zpe:.4f} percent")
print(f"w/2                              {w / 2 * CM:.4f} cm^-1")
print(f"w/2 - wx/4                       {(w / 2 - wx / 4) * CM:.4f} cm^-1")
print(f"w/2 - wx/4 + Y00                 {(w / 2 - wx / 4 + y00) * CM:.4f} cm^-1")
print(f"first-order WKB, v=0             {wkb1 * CM:.4f} cm^-1")
print(f"second-order WKB, v=0            {wkb2 * CM:.4f} cm^-1")
print("Polynomial through levels v=0..5 of H2")
for k in range(4):
    print(f"fitted Y{k}0                       {fit[k] * CM:.4f} cm^-1")
print(f"fitted B                         {rot_fit[0] * CM:.4f} cm^-1")
print(f"fitted alpha                     {-rot_fit[1] * CM:.4f} cm^-1")
print(f"four-term formula, fitted input  {y00_fitted * CM:.4f} cm^-1")
print("Mass factor s; s*(E0 - w/2 + wx/4) in cm^-1; Y00/E0 in percent")
for scale, row in zip(scales, table):
    print(f"s={scale:<4d} {row[0] * CM:.4f} cm^-1  {100 * y00 / scale / row[3]:.4f} percent")
print(f"heavy-mass limit of Y00          {limit_y00 * CM:.4f} cm^-1")
print(f"heavy-mass limit of wx           {limit_wx * CM:.4f} cm^-1")
print(f"heavy-mass limit of alpha        {limit_alpha * CM:.4f} cm^-1")
print(f"Morse constant term, numerical   {morse_rest * CM:.1e} cm^-1")
print("tests ok")
```

Output:

```
H2, full CI, cc-pVTZ; nuclear reduced mass
reduced mass                     918.0763 electron masses
equilibrium distance re          1.40335 bohr
energy at minimum                -1.172337 hartree
a1                               -1.61399 (no unit)
a2                               1.89312 (no unit)
B                                60.6934 cm^-1
w                                4410.5751 cm^-1
alpha                            3.0768 cm^-1
wx                               124.0949 cm^-1
term B/4                         15.1733 cm^-1
term alpha w/(12 B)              18.6325 cm^-1
term (alpha w)^2/(144 B^3)       5.7201 cm^-1
term -wx/4                       -31.0237 cm^-1
Y00, sum of four terms           8.5022 cm^-1
Y00, sum of four terms           1.05414 meV
zero-point energy, direct        2182.6561 cm^-1
share Y00/zero-point energy      0.3895 percent
w/2                              2205.2876 cm^-1
w/2 - wx/4                       2174.2639 cm^-1
w/2 - wx/4 + Y00                 2182.7661 cm^-1
first-order WKB, v=0             2174.4734 cm^-1
second-order WKB, v=0            2182.6564 cm^-1
Polynomial through levels v=0..5 of H2
fitted Y00                       8.5236 cm^-1
fitted Y10                       4409.8826 cm^-1
fitted Y20                       -124.0580 cm^-1
fitted Y30                       1.6962 cm^-1
fitted B                         60.6861 cm^-1
fitted alpha                     3.0791 cm^-1
four-term formula, fitted input  8.5316 cm^-1
Mass factor s; s*(E0 - w/2 + wx/4) in cm^-1; Y00/E0 in percent
s=1    8.3922 cm^-1  0.3895 percent
s=4    8.4526 cm^-1  0.1938 percent
s=16   8.4792 cm^-1  0.0966 percent
s=64   8.4912 cm^-1  0.0483 percent
s=256  8.4969 cm^-1  0.0241 percent
heavy-mass limit of Y00          8.5025 cm^-1
heavy-mass limit of wx           124.0822 cm^-1
heavy-mass limit of alpha        3.0767 cm^-1
Morse constant term, numerical   1.6e-05 cm^-1
tests ok
```
